# Why umklapp merging freezes out: the role of a faster product branch: test program

```python
"""Umklapp merging q1 + q2 = q3 + G of phonons in an fcc crystal.

Result under test: with ONE linear sound speed the merging has no phase space,
although the bound v*(q1+q2) >= v*G/2 holds. With transverse speed vT and a
faster longitudinal speed vL, T+T->L needs the total energy
    E_U = hbar*G*vT*vL/(vT+vL),
and its equilibrium rate tends to const * T^2 * exp(-E_U/kT).
Reduced units: G = |G(111)| = 1, vT = 1, hbar = k = 1; ratio = vL/vT;
x = E_U/kT. The first Cartesian axis points along G.
The squared coupling is taken as q1*q2*q3 (long-wave form).
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize, brentq
from scipy.stats import norm, qmc

rng = np.random.default_rng(7)

# Reciprocal lattice (bcc) of the fcc crystal, rotated so that [111] is axis 0
frame = np.array([[1, 1, 1], [1, -1, 0], [1, 1, -2]], float)
frame /= np.linalg.norm(frame, axis=1)[:, None]
indices = np.array([(h, k, l) for h in range(-3, 4) for k in range(-3, 4)
                    for l in range(-3, 4)
                    if h % 2 == k % 2 == l % 2
                    and 0 < h*h + k*k + l*l <= 11], float)
recip = indices @ frame.T / np.sqrt(3)
recip_sq = np.sum(recip**2, axis=1)
faces = recip[recip_sq < 1.4]
face_limit = 0.5*np.sum(faces**2, axis=1)
G_vec = np.array([1.0, 0.0, 0.0])


def in_zone(q):
    return np.all(q @ faces.T <= face_limit + 1e-12, axis=-1)


def length(q):
    return np.sqrt(np.sum(q*q, axis=-1))


# ---- One speed: random pairs of phonons in the zone -----------------------
widths = np.array([0.02, 0.04])
count_u = np.zeros(2)
count_n = np.zeros(2)
pairs = 0
min_sum, min_Q, min_gap = 9.0, 9.0, 9.0
for _ in range(16):
    q = rng.uniform(-1, 1, (600000, 3)) @ frame.T / np.sqrt(3)
    q = q[in_zone(q)]
    half = len(q)//2
    qa, qb = q[:half], q[half:2*half]
    Q = qa + qb
    shift = np.min(recip_sq - 2*(Q @ recip.T), axis=1)
    umklapp = shift < 0
    Q_len = length(Q)
    q3_len = np.sqrt(np.maximum(Q_len**2 + np.minimum(shift, 0), 0))
    total = length(qa) + length(qb)
    gap = total - q3_len
    pairs += half
    min_sum = min(min_sum, total[umklapp].min())
    min_Q = min(min_Q, Q_len[umklapp].min())
    min_gap = min(min_gap, gap[umklapp].min())
    for i, w in enumerate(widths):
        count_u[i] += np.sum(umklapp & (gap < w))
        count_n[i] += np.sum(~umklapp & (gap < w))
power_u = np.log2(count_u[1]/count_u[0])
power_n = np.log2(count_n[1]/count_n[0])
assert min_Q >= 0.5 and min_sum >= 0.5
assert min_gap > 0
assert 1.75 < power_u < 2.35      # sampling noise and finite width
assert 0.9 < power_n < 1.25


# ---- Two speeds: thresholds by constrained minimization -------------------
def lowest_energy(va, vb, vc, starts=14):
    def parts(p):
        return p[:3], p[3:], p[:3] + p[3:] - G_vec

    def energy(p):
        return va*length(p[:3]) + vb*length(p[3:])

    def balance(p):
        return energy(p) - vc*length(parts(p)[2])

    def room(p):
        return np.concatenate([face_limit - faces @ v for v in parts(p)])

    best = np.inf
    for _ in range(starts):
        p0 = rng.normal(0, 0.1, 6)
        p0[0], p0[3] = rng.uniform(0.15, 0.5, 2)
        r = minimize(energy, p0, method="SLSQP",
                     constraints=[{"type": "eq", "fun": balance},
                                  {"type": "ineq", "fun": room}],
                     options={"ftol": 1e-10, "maxiter": 200})
        if abs(balance(r.x)) < 1e-6 and room(r.x).min() > -1e-6:
            best = min(best, r.fun)
    return best


search = {}
for s in (1.4, 2.0):
    search[s] = (lowest_energy(1, 1, s), lowest_energy(1, s, s))
    assert abs(search[s][0] - s/(1 + s)) < 1e-4
    assert abs(search[s][1] - (1 + s)/4) < 1e-4


# ---- Full equilibrium rate of T+T->L for one G ----------------------------
def bose(y):
    with np.errstate(over="ignore"):
        return 1/np.expm1(y)


def merging_rate(ratio, x, log2_points=17):
    """Integral over q1,q2 of q1 q2 q3 n1 n2 (1+n3) delta(w1+w2-w3)."""
    beta = x*(1 + ratio)/ratio
    u = qmc.Sobol(5, seed=3).random_base2(log2_points)
    sigma = np.sqrt(0.6/x)
    t = norm.ppf(u[:, :4])*sigma
    density = np.exp(-np.sum(t*t, axis=1)/(2*sigma**2))/(2*np.pi*sigma**2)**2
    diff = u[:, 4] - 0.5
    side1 = t[:, 0]**2 + t[:, 1]**2
    side2 = t[:, 2]**2 + t[:, 3]**2
    side3 = (t[:, 0] + t[:, 2])**2 + (t[:, 1] + t[:, 3])**2

    def lengths(X):
        return (np.sqrt((X + diff)**2/4 + side1),
                np.sqrt((X - diff)**2/4 + side2),
                np.sqrt((1 - X)**2 + side3))

    low, high = np.full(len(u), 0.5), np.ones(len(u))
    for _ in range(45):
        mid = (low + high)/2
        a, b, c = lengths(mid)
        above = a + b - ratio*c > 0
        high = np.where(above, mid, high)
        low = np.where(above, low, mid)
    X = (low + high)/2
    a, b, c = lengths(X)
    v1 = np.column_stack([(X + diff)/2, t[:, 0], t[:, 1]])
    v2 = np.column_stack([(X - diff)/2, t[:, 2], t[:, 3]])
    good = np.abs(a + b - ratio*c) < 1e-9
    good &= in_zone(v1) & in_zone(v2) & in_zone(v1 + v2 - G_vec)
    a, b, c, X = a[good], b[good], c[good], X[good]
    d = diff[good]
    slope = (X + d)/(4*a) + (X - d)/(4*b) + ratio*(1 - X)/c
    weight = bose(beta*a)*bose(beta*b)*(1 + bose(beta*ratio*c))
    return np.sum(0.5*a*b*c*weight/(slope*density[good]))/len(u)


def low_T_law(ratio, x):
    """Closed low-temperature form, const * T^2 * exp(-E_U/T)."""
    w, k = ratio/(1 + ratio), 1/(1 + ratio)
    inner = np.pi/(8*w)*(w**4*k - 2*w**2*k**3/3 + k**5/5)
    return 2*np.pi*k**2/ratio*inner*(w/x)**2*np.exp(-x)


rate200, rate400 = merging_rate(2.0, 200), merging_rate(2.0, 400)
r200, r400 = rate200/low_T_law(2.0, 200), rate400/low_T_law(2.0, 400)
limit = 2*r400 - r200             # removes the correction linear in T
assert abs(limit - 1) < 0.03
E_red = 2/3
beta_step = 200/E_red
activation = -(np.log(rate400*400**2) - np.log(rate200*200**2))/beta_step
assert abs(activation/E_red - 1) < 0.01
assert abs(activation/0.5 - 1) > 0.2   # the bound vT*G/2 is not the exponent

# Bose identity on the energy shell
y1, y2 = 0.7, 1.9
n1, n2, n3 = bose(y1), bose(y2), bose(y1 + y2)
assert np.isclose(n1*n2*(1 + n3),
                  np.exp(-y1 - y2)*(1 + n1)*(1 + n2)*(1 + n3))

# ---- Worked example: rough parameters in the regime of InP ----------------
a_nm, vT, vL = 0.59, 2.5e3, 5.0e3
v_slow, edge_T, edge_L, optical = 2.1e3, 7.0, 20.0, 38.0
meV = 1e-3*const.e
kB = const.k/meV
G = 2*np.pi*np.sqrt(3)/(a_nm*1e-9)
hv_T, hv_L = const.hbar*vT/meV, const.hbar*vL/meV
bound = hv_T*G/2
E_U = G*hv_T*hv_L/(hv_T + hv_L)
E_TL = G*(hv_T + hv_L)/4
floor = const.hbar*v_slow*G/2/meV
ratio = vL/vT


def levelled(slope, edge):
    """Branch with given initial slope that reaches edge at q = G/2."""
    top = 1/np.sqrt(1/edge**2 - 1/(slope*G/2)**2)
    return lambda q: slope*q/np.sqrt(1 + (slope*q/top)**2)


def collinear_threshold(w1, w2, w3, points):
    best = np.inf
    for q1 in np.linspace(0, G/2, points)[1:]:
        def balance(q2):
            return w1(q1) + w2(q2) - w3(G - q1 - q2)
        lo, hi = G/2 - q1, G/2
        if balance(lo) < 0 < balance(hi):
            q2 = brentq(balance, lo, hi)
            best = min(best, w1(q1) + w2(q2))
    return best


def line_T(q):
    return hv_T*q


def line_L(q):
    return hv_L*q


assert abs(collinear_threshold(line_T, line_T, line_L, 201)/E_U - 1) < 1e-6
bent_T, bent_L = levelled(hv_T, edge_T), levelled(hv_L, edge_L)
E_bent = collinear_threshold(bent_T, bent_T, bent_L, 401)
E_bent_coarse = collinear_threshold(bent_T, bent_T, bent_L, 201)
E_bent_TL = collinear_threshold(bent_T, bent_L, bent_L, 401)
assert abs(E_bent - E_bent_coarse) < 0.05

x10, x20 = E_U/(kB*10), E_U/(kB*20)
R10, R20 = merging_rate(ratio, x10), merging_rate(ratio, x20)
R10_half = merging_rate(ratio, x10, 16)
assert abs(R10_half/R10 - 1) < 0.03
near = {s: merging_rate(s, x10)/low_T_law(s, x10) for s in (1.1, 1.001)}
assert near[1.001] < 0.05 and near[1.001] < near[1.1]

print("ONE SPEED, lengths in units of G")
print(f"random pairs: {pairs}")
print(f"smallest |q1+q2|, umklapp: {min_Q:.4f}")
print(f"smallest q1+q2 lengths, umklapp: {min_sum:.4f}")
print(f"smallest energy mismatch / (hbar v G): {min_gap:.5f}")
print(f"mismatch power, umklapp: {power_u:.2f}")
print(f"mismatch power, normal: {power_n:.2f}")
print("TWO SPEEDS, energies in units of hbar vT G")
for s in search:
    print(f"vL/vT={s}: T+T->L search {search[s][0]:.5f}, "
          f"formula {s/(1+s):.5f}")
    print(f"vL/vT={s}: T+L->L search {search[s][1]:.5f}, "
          f"formula {(1+s)/4:.5f}")
print(f"rate/law at E_U/kT=200: {r200:.4f}")
print(f"rate/law at E_U/kT=400: {r400:.4f}")
print(f"rate/law extrapolated to T=0: {limit:.4f}")
print(f"fitted activation energy: {activation:.4f}")
print("EXAMPLE, rough parameters in the regime of InP")
print(f"lattice constant: {a_nm} nm")
print(f"vT: {vT/1e3} km/s, vL: {vL/1e3} km/s")
print(f"G(111): {G*1e-9:.2f} 1/nm")
print(f"bound hbar vT G/2: {bound:.2f} meV")
print(f"threshold E_U: {E_U:.2f} meV = {E_U/kB:.0f} K")
print(f"T+L->L threshold: {E_TL:.2f} meV")
print(f"E_U/kT at 10 K: {x10:.2f}, at 20 K: {x20:.2f}")
print(f"exp(-E_U/kT) at 10 K: {np.exp(-x10):.2e}")
print(f"exp(-E_U/kT) at 20 K: {np.exp(-x20):.2e}")
print(f"exp(-bound/kT) at 10 K: {np.exp(-bound/(kB*10)):.2e}")
print(f"full rate(20 K)/rate(10 K): {R20/R10:.3e}")
print(f"law rate(20 K)/rate(10 K): "
      f"{low_T_law(ratio, x20)/low_T_law(ratio, x10):.3e}")
print(f"full rate/law at 10 K: {R10/low_T_law(ratio, x10):.3f}")
print(f"full rate/law at 20 K: {R20/low_T_law(ratio, x20):.3f}")
print(f"shift of 10 K rate, half the points: {100*(R10_half/R10-1):.2f} %")
for s in near:
    print(f"rate/law at same E_U/kT as 10 K, vL/vT={s}: {near[s]:.4f}")
print("NEGLECTED EFFECTS, rough inputs")
print(f"zone-edge energies T, L: {edge_T}, {edge_L} meV")
print(f"levelled T+T->L threshold: {E_bent:.2f} meV")
print(f"its shift from half the mesh: {E_bent_coarse-E_bent:.4f} meV")
print(f"levelled T+L->L threshold: {E_bent_TL:.2f} meV")
print(f"levelled/linear exp factor at 10 K: "
      f"{np.exp((E_U-E_bent)/(kB*10)):.2e}")
print(f"slowest speed: {v_slow/1e3} km/s, floor: {floor:.2f} meV")
print(f"optical product energy: {optical} meV")
print(f"optical/E_U exp factor at 20 K: "
      f"{np.exp(-(optical-E_U)/(kB*20)):.2e}")
print(f"E_U/kT at 300 K: {E_U/(kB*300):.2f}")
print("verified")
```

It prints:

```
ONE SPEED, lengths in units of G
random pairs: 2399647
smallest |q1+q2|, umklapp: 0.5004
smallest q1+q2 lengths, umklapp: 0.5044
smallest energy mismatch / (hbar v G): 0.00098
mismatch power, umklapp: 2.08
mismatch power, normal: 1.10
TWO SPEEDS, energies in units of hbar vT G
vL/vT=1.4: T+T->L search 0.58333, formula 0.58333
vL/vT=1.4: T+L->L search 0.60000, formula 0.60000
vL/vT=2.0: T+T->L search 0.66667, formula 0.66667
vL/vT=2.0: T+L->L search 0.75000, formula 0.75000
rate/law at E_U/kT=200: 1.0621
rate/law at E_U/kT=400: 1.0310
rate/law extrapolated to T=0: 0.9998
fitted activation energy: 0.6668
EXAMPLE, rough parameters in the regime of InP
lattice constant: 0.59 nm
vT: 2.5 km/s, vL: 5.0 km/s
G(111): 18.45 1/nm
bound hbar vT G/2: 15.18 meV
threshold E_U: 20.23 meV = 235 K
T+L->L threshold: 22.76 meV
E_U/kT at 10 K: 23.48, at 20 K: 11.74
exp(-E_U/kT) at 10 K: 6.34e-11
exp(-E_U/kT) at 20 K: 7.96e-06
exp(-bound/kT) at 10 K: 2.25e-08
full rate(20 K)/rate(10 K): 7.582e+05
law rate(20 K)/rate(10 K): 5.024e+05
full rate/law at 10 K: 1.681
full rate/law at 20 K: 2.537
shift of 10 K rate, half the points: -0.09 %
rate/law at same E_U/kT as 10 K, vL/vT=1.1: 1.1278
rate/law at same E_U/kT as 10 K, vL/vT=1.001: 0.0169
NEGLECTED EFFECTS, rough inputs
zone-edge energies T, L: 7.0, 20.0 meV
levelled T+T->L threshold: 12.62 meV
its shift from half the mesh: 0.0000 meV
levelled T+L->L threshold: 16.24 meV
levelled/linear exp factor at 10 K: 6.88e+03
slowest speed: 2.1 km/s, floor: 12.75 meV
optical product energy: 38.0 meV
optical/E_U exp factor at 20 K: 3.34e-05
E_U/kT at 300 K: 0.78
verified
```
